# Film deposition with a positive standard reaction Gibbs energy: a program that tests the result

```python
# Result under test: for MX4(g) + 2 H2(g) -> M(s) + 4 HX(g) the direction is set by
#   dG = dG0 + R T ln Q,   Q = (pHX/p0)^4 / [(pMX4/p0) (pH2/p0)^2],
# and not by the sign of the standard value dG0.  Equilibrium is Q = K = exp(-dG0/RT).
# Symbols: p0 standard pressure, R gas constant, T temperature, M(s) pure film.
# Gases are ideal; arrays are ordered MX4, H2, HX; pressures are in bar,
# energies in kJ per mole of reaction (one mole of deposited M).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy

mp.mp.dps = 40
NU = np.array([-1, -2, 4])
T = 1200.0
DG0 = 50.0
RT = const.R * T / 1000.0
BAR = const.bar
PA_IN_BAR = 1.0 / BAR


def ln_quotient(p, p0=1.0):
    return float(np.sum(NU * np.log(np.asarray(p) / p0)))


def reaction_energy(p, dg0=DG0, p0=1.0):
    return dg0 + RT * ln_quotient(p, p0)


def counted_event(p):
    """Free-energy change of one reaction event in a box, over kT, from
    F/kT = sum(ln N! - N ln V); terms linear in N and the solid are left out."""
    kT = const.k * T
    volume = mp.mpf(1e6 * kT / (min(p) * BAR))
    total = mp.mpf(0)
    for pressure, nu in zip(p, NU):
        n = mp.mpf(float(pressure * BAR / kT)) * volume
        total += mp.loggamma(n + int(nu) + 1) - mp.loggamma(n + 1)
        total -= int(nu) * mp.log(volume)
    return float(total)


# The omitted linear terms form one constant, fixed by the all-at-1-bar mixture.
OFFSET = DG0 - RT * counted_event([1.0, 1.0, 1.0])


def counted_energy(p):
    return OFFSET + RT * counted_event(p)


def amounts(x, feed):
    return np.array(feed) + NU * feed[0] * x


def total_gibbs(x, feed, ptot, dg0):
    """Gibbs energy of gas plus film, relative to the pure feed gases at 1 bar."""
    n = amounts(x, feed)
    mixing = np.sum(xlogy(n, n / n.sum() * ptot))
    return feed[0] * x * dg0 + RT * mixing


def conversion_from_K(feed, ptot, dg0):
    def mismatch(x):
        n = amounts(x, feed)
        return ln_quotient(n / n.sum() * ptot) + dg0 / RT
    return brentq(mismatch, 1e-10, 1 - 1e-10, xtol=1e-14)


def conversion_from_minimum(feed, ptot, dg0):
    found = minimize_scalar(total_gibbs, bounds=(0.0, 1.0), method="bounded",
                            args=(feed, ptot, dg0), options={"xatol": 1e-11})
    return found.x


K = np.exp(-DG0 / RT)
print(f"Temperature: {T:.0f} K")
print(f"RT: {RT:.3f} kJ/mol")
print(f"Standard reaction Gibbs energy (1 bar): {DG0:+.1f} kJ/mol")
print(f"Equilibrium constant K (1 bar): {K:.3e}")

# Two real mixtures at the surface, each with total pressure 1 bar.
mixtures = {"HX-poor gas": [0.01, 0.98, 0.01], "HX-rich gas": [0.01, 0.79, 0.20]}
energies = {}
for name, p in mixtures.items():
    dg = reaction_energy(p)
    energies[name] = dg
    # finite particle number shifts the counted value by about 1e-4 kJ/mol
    assert abs(dg - counted_energy(p)) < 1e-3
    lnq = ln_quotient(p)
    print(f"{name}: p(MX4), p(H2), p(HX) = {p[0]:.2f}, {p[1]:.2f}, {p[2]:.2f} bar")
    print(f"{name}: Q = {np.exp(lnq):.3e}, ln Q = {lnq:.3f}")
    print(f"{name}: RT ln Q = {RT * lnq:+.2f} kJ/mol")
    print(f"{name}: reaction Gibbs energy = {dg:+.2f} kJ/mol")
    print(f"{name}: same by particle counting = {counted_energy(p):+.2f} kJ/mol")
    print(f"{name}: K/Q = {K / np.exp(lnq):.3e}")
assert DG0 > 0 and energies["HX-poor gas"] < 0 < energies["HX-rich gas"]
ev = energies["HX-poor gas"] * 1000 / (const.N_A * const.e)
print(f"HX-poor gas: reaction Gibbs energy = {ev:+.3f} eV per deposited atom")

# HX pressure at which deposition turns into etching, reactant pressures held.
p_m, p_h = 0.01, 0.98
p_star = (K * p_m * p_h**2) ** 0.25
assert counted_energy([p_m, p_h, 0.99 * p_star]) < 0
assert counted_energy([p_m, p_h, 1.01 * p_star]) > 0
print(f"Etching threshold p(HX) at p(MX4)={p_m}, p(H2)={p_h} bar: {p_star:.4f} bar")

# Another standard pressure changes the standard value, not the real driving force.
shift = RT * np.log(PA_IN_BAR)
dg0_pa = DG0 + shift
assert abs(dg0_pa - counted_energy([PA_IN_BAR] * 3)) < 1e-3
assert dg0_pa < 0 < DG0
print(f"Shift of standard value, 1 bar to 1 Pa: {shift:+.2f} kJ/mol")
print(f"Standard reaction Gibbs energy (1 Pa): {dg0_pa:+.2f} kJ/mol")
for name, p in mixtures.items():
    dg_pa = reaction_energy(p, dg0_pa, PA_IN_BAR)
    assert abs(dg_pa - counted_energy(p)) < 1e-3
    print(f"{name}: reaction Gibbs energy from 1 Pa standard = {dg_pa:+.2f} kJ/mol")

# The slope of the total Gibbs energy along the reaction is the driving force.
dilute = (0.01, 0.99, 0.0)
stoich = (1 / 3, 2 / 3, 0.0)
x_mid, h = 0.5, 1e-4
slope = (total_gibbs(x_mid + h, dilute, 1.0, DG0)
         - total_gibbs(x_mid - h, dilute, 1.0, DG0)) / (2 * h * dilute[0])
n_mid = amounts(x_mid, dilute)
dg_mid = reaction_energy(n_mid / n_mid.sum())
assert abs(slope - dg_mid) < 1e-4
print(f"Dilute feed, half converted: slope of G = {slope:+.3f} kJ/mol")
print(f"Dilute feed, half converted: dG0 + RT ln Q = {dg_mid:+.3f} kJ/mol")

# Equilibrium conversion of MX4 from HX-free feeds: minimum of G against Q = K.
cases = [("1% MX4 in H2, 1 bar, dG0 = +50 kJ/mol", dilute, 1.0, DG0),
         ("MX4:H2 = 1:2, 1 bar, dG0 = +50 kJ/mol", stoich, 1.0, DG0),
         ("MX4:H2 = 1:2, 0.01 bar, dG0 = +50 kJ/mol", stoich, 0.01, DG0),
         ("1% MX4 in H2, 1 bar, dG0 = +200 kJ/mol", dilute, 1.0, 200.0)]
conversions = []
for label, feed, ptot, dg0 in cases:
    x = conversion_from_K(feed, ptot, dg0)
    x_min = conversion_from_minimum(feed, ptot, dg0)
    assert abs(x - x_min) < 1e-5
    conversions.append(x_min)
    print(f"Equilibrium conversion, {label}: {100 * x_min:.2f} %")
assert conversions[0] > conversions[1]      # excess H2 helps
assert conversions[2] > conversions[1]      # lower total pressure helps
assert 0 < conversions[3] < conversions[0]  # larger dG0 limits, does not forbid

print("all tests passed")
```

Printed output:

```
Temperature: 1200 K
RT: 9.977 kJ/mol
Standard reaction Gibbs energy (1 bar): +50.0 kJ/mol
Equilibrium constant K (1 bar): 6.662e-03
HX-poor gas: p(MX4), p(H2), p(HX) = 0.01, 0.98, 0.01 bar
HX-poor gas: Q = 1.041e-06, ln Q = -13.775
HX-poor gas: RT ln Q = -137.44 kJ/mol
HX-poor gas: reaction Gibbs energy = -87.44 kJ/mol
HX-poor gas: same by particle counting = -87.44 kJ/mol
HX-poor gas: K/Q = 6.398e+03
HX-rich gas: p(MX4), p(H2), p(HX) = 0.01, 0.79, 0.20 bar
HX-rich gas: Q = 2.564e-01, ln Q = -1.361
HX-rich gas: RT ln Q = -13.58 kJ/mol
HX-rich gas: reaction Gibbs energy = +36.42 kJ/mol
HX-rich gas: same by particle counting = +36.42 kJ/mol
HX-rich gas: K/Q = 2.599e-02
HX-poor gas: reaction Gibbs energy = -0.906 eV per deposited atom
Etching threshold p(HX) at p(MX4)=0.01, p(H2)=0.98 bar: 0.0894 bar
Shift of standard value, 1 bar to 1 Pa: -114.87 kJ/mol
Standard reaction Gibbs energy (1 Pa): -64.87 kJ/mol
HX-poor gas: reaction Gibbs energy from 1 Pa standard = -87.44 kJ/mol
HX-rich gas: reaction Gibbs energy from 1 Pa standard = +36.42 kJ/mol
Dilute feed, half converted: slope of G = -52.910 kJ/mol
Dilute feed, half converted: dG0 + RT ln Q = -52.910 kJ/mol
Equilibrium conversion, 1% MX4 in H2, 1 bar, dG0 = +50 kJ/mol: 96.50 %
Equilibrium conversion, MX4:H2 = 1:2, 1 bar, dG0 = +50 kJ/mol: 12.18 %
Equilibrium conversion, MX4:H2 = 1:2, 0.01 bar, dG0 = +50 kJ/mol: 32.22 %
Equilibrium conversion, 1% MX4 in H2, 1 bar, dG0 = +200 kJ/mol: 5.17 %
all tests passed
```
